# Coulomb Radial Functions from Laplace's Contour Integral: Bound and Continuum

## The ground state as a residue

Take a nonrelativistic electron in the field of a fixed point charge $Z>0$, in atomic units. Its lowest s function is $e^{-Zr}$, and Cauchy's theorem lets us write

$$e^{-Zr}=-\frac{1}{2Z}\,\frac{1}{2\pi i}\oint e^{zr}\,\frac{z-Z}{z+Z}\,dz, \tag{1}$$

where the contour runs counterclockwise round $z=-Z$. Indeed $(z-Z)/(z+Z)=1-2Z/(z+Z)$; the 1 contributes nothing, and the pole gives $-2Ze^{-Zr}$.

At a general energy the fraction in (1) becomes $[(z-\kappa)/(z+\kappa)]^{Z/\kappa}$ with $\kappa=\sqrt{-2E}$, as shown below. This has branch points at $\pm\kappa$. At the ground-state energy, $\kappa=Z$, they have not merged into the pole: they are $2Z$ apart, and each has ceased to be a branch point, one becoming a pole and the other a zero. The same happens at every bound level. The two points merge at $E=0$, and there they form an essential singularity.

## The equation and its kernel

The radial function $R(r)$ with angular momentum $l$ obeys

$$R''+\frac{2}{r}R'+\left(2E+\frac{2Z}{r}-\frac{l(l+1)}{r^2}\right)R=0. \tag{2}$$

Near $r=0$ it behaves as $r^l$ or $r^{-l-1}$. The second behaviour is not square-integrable for $l\ge1$; for $l=0$ it is excluded because the Laplacian of $1/r$ contains a delta function that nothing in the Schrödinger equation balances. We therefore put $R=r^lU$. The terms in $U/r^2$ have the coefficient $l(l-1)+2l-l(l+1)=0$, and multiplication by $r$ leaves

$$rU''+2(l+1)U'+(2Er+2Z)U=0,\qquad U(0)=1. \tag{3}$$

A power series $U=\sum_j c_jr^j$ gives $(j+1)(j+2l+2)c_{j+1}=-2Zc_j-2Ec_{j-1}$. The regular solution is thus unique, and each $c_j$ is a polynomial in $E$.

The coefficients in (3) are linear in $r$, which is why Laplace's method works. Insert $U=\int e^{zr}f(z)\,dz$. The integrand on the left of (3) is

$$e^{zr}\{r(z^2+2E)f+[2(l+1)z+2Z]f\}.$$

It equals $\frac{d}{dz}[e^{zr}(z^2+2E)f]$ if

$$[(z^2+2E)f]'=[2(l+1)z+2Z]f. \tag{4}$$

With $g=(z^2-\kappa^2)f$ and $\nu=Z/\kappa$, partial fractions give

$$\frac{g'}{g}=\frac{2(l+1)z+2Z}{(z-\kappa)(z+\kappa)}=\frac{l+1+\nu}{z-\kappa}+\frac{l+1-\nu}{z+\kappa}.$$

Integrating and dividing by $z^2-\kappa^2$,

$$f=(z-\kappa)^{l+\nu}(z+\kappa)^{l-\nu}=(z^2+2E)^l\left(\frac{z-\kappa}{z+\kappa}\right)^{\nu}. \tag{5}$$

Any path on which $e^{zr}(z^2+2E)f$ returns to its initial value, or vanishes at both ends, yields a solution.

## One contour for all energies

The ratio $w=(z-\kappa)/(z+\kappa)$ is negative only on the segment joining $-\kappa$ to $\kappa$. With the principal power, $f$ is therefore single-valued outside that segment, and a counterclockwise contour round both points closes. Call the integral

$$I(r)=\frac{1}{2\pi i}\oint e^{zr}f(z)\,dz.$$

For $|z|>|\kappa|$ expand $f=\sum_ja_jz^{2l-j}$. Since $\frac{1}{2\pi i}\oint e^{zr}z^{-m-1}dz=r^m/m!$, and non-negative powers give zero, $I$ is a power series in $r$ with $I(0)=a_{2l+1}\equiv A_l$. It is the regular solution.

To find $A_l$, put $z=\kappa/t$. Then $A_l=\kappa^{2l+1}P(\nu)$, where $P$ is the coefficient of $t^{2l+1}$ in

$$(1-t^2)^l\left(\frac{1-t}{1+t}\right)^\nu=(1-t^2)^l\exp\left[-2\nu\left(t+\tfrac{t^3}{3}+\cdots\right)\right].$$

Hence $P$ is a polynomial in $\nu$ of degree $2l+1$ with leading coefficient $(-2)^{2l+1}/(2l+1)!$. For $\nu=-l,\dots,l$ both exponents in (5) are non-negative integers, $f$ is a polynomial of degree $2l$, and $P=0$. These are all $2l+1$ zeros. Using $\kappa\nu=Z$ and $\kappa^2(\nu^2-m^2)=Z^2+2m^2E$, we obtain

$$A_l=-\frac{2^{2l+1}}{(2l+1)!}\,Z\prod_{m=1}^{l}(Z^2+2m^2E), \tag{6}$$

$$U(r)=\frac{1}{A_l}\,\frac{1}{2\pi i}\oint e^{zr}(z^2+2E)^l\left(\frac{z-\kappa}{z+\kappa}\right)^{Z/\kappa}dz. \tag{7}$$

Replacing $\kappa$ by $-\kappa$ changes nothing, so the choice of square root is immaterial. For $E>0$ the singular points are $\pm ik$, with $k=\sqrt{2E}$. At $\nu=1,\dots,l$ both $I$ and $A_l$ vanish; since $I=A_lU$ and the series for $U$ is continuous in $E$, (7) then means the limit in $E$.

## What happens at integer $\nu$

One counterclockwise turn round $-\kappa$ multiplies $f$ by $e^{2\pi i(l-\nu)}$. For $l=1$, $\nu=2.8$ the exponents at $-\kappa$ and $+\kappa$ are $-1.8$ and $3.8$, and the factor is $0.309+0.951i$. At $\nu=3$ they are $-2$ and $4$, and the factor is 1.

For integer $\nu=n>l$, then, $-\kappa$ is a pole of order $n-l$ and $+\kappa$ a zero of order $n+l$, at the distance $2\kappa=2Z/n$. The contour can shrink onto the pole. With $z=-\kappa+s$ and $p=n-l-1$, the residue is the coefficient of $s^p$ in $e^{-\kappa r}e^{sr}(s-2\kappa)^{n+l}$:

$$I=e^{-\kappa r}\sum_{j=0}^{p}\frac{r^j}{j!}\binom{n+l}{p-j}(-2\kappa)^{2l+1+j}
=(-2\kappa)^{2l+1}e^{-\kappa r}L_p^{(2l+1)}(2\kappa r).$$

The sum is the definition of the Laguerre polynomial. Division by the value at $r=0$ gives

$$U=e^{-\kappa r}\,\frac{L_{n-l-1}^{(2l+1)}(2\kappa r)}{\binom{n+l}{2l+1}}. \tag{8}$$

For $Z=1$, $n=3$, $l=1$ we have $L_1^{(3)}(x)=4-x$, so $U=e^{-r/3}(1-r/6)$. At $r=2$ this is $\frac23e^{-2/3}=0.3423$, the value found from the contour.

## Why other negative energies fail

Large $r$ requires Hankel's loop integral, along a path that comes from $-\infty$ below the negative axis, passes round 0 and returns above it:

$$\frac{1}{2\pi i}\int_{-\infty}^{(0+)}e^{sr}s^q\,ds=\frac{r^{-q-1}}{\Gamma(-q)}. \tag{9}$$

Let $E<0$ with $\nu$ not an integer. Open the contour of (7) at its far left and add a tail to $-\infty$, traversed both ways; the two passages cancel because $f$ is single-valued there. Push the path leftward. The rightmost singular point, $\kappa$, dominates. With $z=\kappa+s$ the slowly varying factor $(2\kappa+s)^{l-\nu}$ may be replaced by $(2\kappa)^{l-\nu}$, at a relative error of order $1/r$, and (9) gives

$$I\sim\frac{(2\kappa)^{l-\nu}}{\Gamma(-l-\nu)}\,e^{\kappa r}r^{-l-1-\nu}.$$

The recurrence of the gamma function reads

$$\frac{\Gamma(l+1-\nu)}{\Gamma(-l-\nu)}=\prod_{j=-l}^{l}(j-\nu)=-\nu\prod_{m=1}^{l}(\nu^2-m^2),$$

so (6) is $A_l=(2\kappa)^{2l+1}\Gamma(l+1-\nu)/[(2l+1)!\,\Gamma(-l-\nu)]$. Therefore

$$U\sim C\,e^{\kappa r}r^{-l-1-\nu},\qquad C=\frac{(2l+1)!\,(2\kappa)^{-l-1-\nu}}{\Gamma(l+1-\nu)}. \tag{10}$$

This extends to integer $\nu$: the estimate is uniform on a small circle in the complex $E$ plane round such a value, and Cauchy's integral formula carries the limit of $e^{-\kappa r}r^{l+1+\nu}U$, and of its $E$ derivative, to the centre.

The coefficient $C$ vanishes exactly at the poles of $\Gamma(l+1-\nu)$, that is at $\nu=l+1,l+2,\dots$. Hence

$$E_n=-\frac{Z^2}{2n^2},\qquad n\ge l+1. \tag{11}$$

At $\nu=1,\dots,l$ the kernel has no branch points either, but $C\ne0$ and there is no bound state. Integer $\nu$ alone is not enough; a pole is needed. For $Z=1$, $l=1$, $C$ is $-3.51$ at $\nu=2.9$, zero at 3 and $5.77$ at 3.1, in units of bohr$^{2+\nu}$. The unit depends on $\nu$, so the change of sign is what matters: the tail of $U$ swings from $-\infty$ to $+\infty$ through the bound state.

For a repulsive centre, $Z<0$, we have $\nu<0$; then $\Gamma(l+1-\nu)$ has no pole, and no bound state exists.

## The decaying solution

The same condition can be seen from the other end. For $E<0$ take a loop from $-\infty$ round $-\kappa$ alone, crossing the axis between $-\kappa$ and $\kappa$:

$$W(r)=\frac{1}{2\pi i}\int_{-\infty}^{(-\kappa+)}e^{zr}(\kappa-z)^{l+\nu}(z+\kappa)^{l-\nu}dz. \tag{12}$$

Its kernel is analytic along the loop and satisfies (4), since writing $\kappa-z$ for $z-\kappa$ leaves $g'/g$ unchanged. The boundary term vanishes at $-\infty$, so $W$ solves (3). By (9) with $s=z+\kappa$,

$$W\sim\frac{(2\kappa)^{l+\nu}}{\Gamma(\nu-l)}\,e^{-\kappa r}r^{\nu-l-1},$$

which decays at every $E<0$. The difficulty now lies at the origin. Substituting $s=t/r$,

$$r^{2l+1}W=\frac{e^{-\kappa r}}{2\pi i}\int_{-\infty}^{(0+)}e^t\,t^{l-\nu}(2\kappa r-t)^{l+\nu}dt.$$

Let the path follow both edges of the negative axis and a circle of radius $\kappa r$ round 0. On the circle the integrand is of order $r^{2l}$ and the length of order $r$, so this part vanishes as $r\to0$. On the edges $t=xe^{\mp i\pi}$, and the integrand tends to $e^{-x}x^{2l}e^{\mp i\pi(l-\nu)}$. The incoming lower edge counts positively and the outgoing upper edge negatively:

$$r^{2l+1}W\to\frac{(2l)!}{2\pi i}\left[e^{-i\pi(l-\nu)}-e^{i\pi(l-\nu)}\right]=\frac{(2l)!}{\pi}\sin\pi(\nu-l). \tag{13}$$

For $l=1$ the magnitude is 0.374 at $\nu=2.8$ and zero at $\nu=3$. The sine also vanishes at $\nu=1,\dots,l$, but this signals no bound state: there the kernel of (12) is a polynomial and $W$ is zero for every $r$. A nonzero decaying solution is then the limit of $\Gamma(\nu-l)W$, and it is singular at the origin, because the regular solution grows when $C\ne0$. When $\nu=n>l$ the two edges cancel for every $r$, the loop closes into a circle round the pole, and $W=(-1)^{n+l}A_lU$. A bound state exists when the decaying and the regular solution are the same residue.

## Normalization from the growth coefficient

Let $u=r^{l+1}U$ and $v=\partial u/\partial E$. From (2), $u''=Qu$ with $Q=l(l+1)/r^2-2Z/r-2E$, so $v''=Qv-2u$ and $(uv'-u'v)'=-2u^2$. The bracket vanishes at $r=0$. At a bound energy (8) gives $u\sim De^{-\kappa r}r^n$, while (10) gives $v\sim C'e^{\kappa r}r^{-n}$ with $C'=dC/dE$. The bracket tends to $2\kappa DC'$, hence $\int_0^\infty u^2dr=-\kappa DC'$.

The highest term of $L_p^{(2l+1)}(x)$ is $(-x)^p/p!$, so $D=(-2\kappa)^p(2l+1)!/(n+l)!$. Near its zero, $1/\Gamma(-p+\epsilon)=(-1)^pp!\,\epsilon+\cdots$ with $\epsilon=n-\nu$. From $\kappa^2=-2E$ we have $d\kappa/dE=-1/\kappa$ and $d\nu/dE=Z/\kappa^3=n/\kappa^2$. Thus

$$C'=(-1)^{p+1}p!\,(2l+1)!\,(2\kappa)^{-l-1-n}\,\frac{n}{\kappa^2},$$

and, because $p-l-1-n=-2l-2$,

$$\int_0^\infty u^2dr=\frac{n\,[(2l+1)!]^2\,(n-l-1)!}{(n+l)!\;\kappa\,(2\kappa)^{2l+2}}. \tag{14}$$

For 3p with $Z=1$ this is $3\cdot36/[24\cdot\frac13\cdot(\frac23)^4]=68.34$ bohr$^5$; dividing $U$ by the square root normalizes the state.

## The continuum

For $E>0$ put $\kappa=ik$, $\eta=Z/k$, so $\nu=-i\eta$. Both singular points now lie on the imaginary axis, and neither dominates. Stretch the contour to the left as before; it splits into one loop round each point. At the upper one, $z=ik+s$ and $f=s^{l-i\eta}(2ik+s)^{l+i\eta}$, so (9) gives

$$I_+\sim\frac{(2ik)^{l+i\eta}}{\Gamma(-l+i\eta)}\,e^{ikr}r^{-l-1+i\eta}.$$

The lower loop gives the complex conjugate. Here $i^{\,l+i\eta}=e^{i\pi l/2}e^{-\pi\eta/2}$, and the reflection formula gives

$$\frac{1}{\Gamma(-l+i\eta)}=\frac{i(-1)^l\sinh\pi\eta}{\pi}\,\Gamma(l+1-i\eta).$$

Write $G=|\Gamma(l+1-i\eta)|$ and $\sigma_l=\arg\Gamma(l+1-i\eta)$. Since $(-1)^le^{i\pi l/2}=e^{-i\pi l/2}$ and $2\,\mathrm{Re}(ie^{i\theta})=-2\sin\theta$,

$$I\sim-\frac{2}{\pi}(2k)^lr^{-l-1}e^{-\pi\eta/2}\,G\sinh(\pi\eta)\,\sin\theta,\qquad
\theta=kr+\eta\ln2kr-\frac{l\pi}{2}+\sigma_l.$$

From $G^2=\frac{\pi\eta}{\sinh\pi\eta}\prod_{m=1}^{l}(m^2+\eta^2)$, (6) becomes $A_l=-2^{2l+1}k^{2l+1}G^2\sinh(\pi\eta)/[\pi(2l+1)!]$. The signs cancel in the quotient:

$$r^{l+1}U\sim a\sin\theta,\qquad a=\frac{(2l+1)!}{2^l\,k^{l+1}\,e^{\pi\eta/2}\,G}. \tag{15}$$

There is no growing exponential to remove, so every $E>0$ is allowed. The logarithm in $\theta$ comes from the imaginary part of the exponents: the Coulomb tail never lets the wave become free.

For $Z=1$, $l=1$, $k=0.5$ we have $E=0.125$ hartree $=3.401$ eV, $\eta=2$, $a=1.514$ bohr$^2$ and $\sigma_1=-1.237$. At $r=200$ bohr, $r^2U/a=0.836$ while the sine is 0.828; at 800 bohr the values are 0.828 and 0.834. The two differences are of similar size because the neglected terms, of order $1/r$, themselves oscillate, and two single radii catch them at different phases. The largest error over one period was tested, and it falls by a factor between 3 and 5 when $r$ grows fourfold.

## Threshold, where the points merge

As $\kappa\to0$, $\nu\ln w=-2Z(1/z+\kappa^2/3z^3+\cdots)$, so on a fixed contour $f\to z^{2l}e^{-2Z/z}$ from either side of $E=0$. Expanding the exponential and keeping the powers that contribute,

$$I=\sum_{m=0}^\infty\frac{(-2Z)^{2l+1+m}\,r^m}{(2l+1+m)!\,m!}.$$

Division by $A_l(0)=-(2Z)^{2l+1}/(2l+1)!$ gives the Bessel series

$$U=(2l+1)!\,\frac{J_{2l+1}(\sqrt{8Zr})}{(2Zr)^{l+1/2}}. \tag{16}$$

Values of (7) for $Z=1$, $l=1$ show the passage through threshold:

| Case | $r=2$ | $r=5$ | $r=12$ bohr |
|---|---|---|---|
| $\nu=2.8$ | 0.3452 | 0.0365 | −0.0206 |
| $n=3$ | 0.3423 | 0.0315 | −0.0183 |
| $n=30$ | 0.3228 | 0.0034 | 0.0003 |
| $E=0$ | 0.3226 | 0.0032 | 0.0005 |
| $k=0.5$ | 0.2810 | −0.0316 | 0.0068 |

Between $n=3$, at $-1.512$ eV, and $n=30$ the distance of the singular points shrinks from 0.667 to 0.067 bohr$^{-1}$, and $U$ at these radii approaches its threshold form. The forbidden case $\nu=2.8$ looks much like 3p out to 12 bohr; it is the coefficient $C$, not the inner region, that rules it out. Across the whole range of $E$ the regular solution changes smoothly. What changes abruptly at $E=0$ is its behaviour at infinity, because the singular points turn from the real to the imaginary axis. The numerical output follows.

These results rest on a pure $1/r$ potential. For a screened or finite-size charge the potential differs from $-Z/r$ at some radii, and (7) is then no longer the regular solution at all $r$.

## Values computed for the example and the checks

```
Example: Z = 1, l = 1; lengths in bohr, energies in hartree
Largest scaled error, contour against series: 1.0e-13
E(n=3) = -0.0555556 hartree = -1.51174 eV
nu = 2.8: kappa = 0.357143 1/bohr, E = -0.0637755 hartree
  exponent at -kappa -1.8000, at +kappa 3.8000
  factor for one turn round -kappa: 0.3090 0.9511 (Re, |Im|)
nu = 3.0: kappa = 0.333333 1/bohr, E = -0.0555556 hartree
  exponent at -kappa -2.0000, at +kappa 4.0000
  factor for one turn round -kappa: 1.0000 0.0000 (Re, |Im|)
Separation of singular points, n = 3: 0.666667 1/bohr
Separation of singular points, n = 30: 0.066667 1/bohr
U (no unit) from the one contour formula at r = 2, 5, 12 bohr:
  nu = 2.8  A = -1.163265 bohr^-3; 0.345248, 0.036520, -0.020572
  n = 3     A = -1.185185 bohr^-3; 0.342278, 0.031479, -0.018316
  n = 30    A = -1.331852 bohr^-3; 0.322822, 0.003397, 0.000308
  E = 0     A = -1.333333 bohr^-3; 0.322629, 0.003159, 0.000469
  k = 0.5   A = -1.666667 bohr^-3; 0.281012, -0.031573, 0.006835
Growth coefficient C in bohr^(2+nu):
  nu = 2.9: C = -3.50555
  nu = 3.0: C = 0.00000
  nu = 3.1: C = 5.77310
Open loop: limit of r^3 W as r -> 0 (no unit):
  nu = 2.8: 0.37420 (absolute value)
  nu = 3.0: 0.00000 (absolute value)
3p integral of (r^2 U)^2 dr = 68.3438 bohr^5
Continuum: k = 0.5 1/bohr, E = 0.1250 hartree = 3.40142 eV, eta = 2.0
  amplitude a = 1.513877 bohr^2, sigma_1 = -1.236795 rad
  r = 200 bohr: r^2 U / a = 0.83578, asymptotic sine = 0.82764
  r = 800 bohr: r^2 U / a = 0.82817, asymptotic sine = 0.83438
```
